The Virial Theorem for Pressure and Film Stress in Coulomb Crystals

A crystal of electrons and fixed point nuclei has two dimensional constants in its Hamiltonian, A = ħ²/2m and Q = e². If its shape, composition and fractional nuclear positions are given, one length L fixes its size. A/L² and Q/L are both energies, and QL/A is a pure number. The ground-state energy must therefore have the form

E(L) = (A/L²) f(x), x = QL/A,

where f is unknown. Three derivatives follow:

L ∂E/∂L = (A/L²)(−2f + x f′)

A ∂E/∂A = (A/L²)(f − x f′)

Q ∂E/∂Q = (A/L²) x f′.

Minus twice the second line, minus the third, gives the first. The Hamiltonian is linear in A and in Q, so the Hellmann–Feynman theorem identifies A ∂E/∂A as the kinetic energy T and Q ∂E/∂Q as the Coulomb energy V_C. Hence L dE/dL = −2T − V_C. Since the volume V grows as L³, the left side is 3V dE/dV = −3PV, and

3PV = 2T + V_C.

The factors 2 and 1 are the powers of inverse length in the two energies. Scaling the wavefunction reaches the same result and also shows which approximate calculations obey it.

Consider a neutral periodic cell of volume V with N nonrelativistic electrons and clamped point nuclei. The cell may contain many primitive cells. All energies are per periodic cell. T is the kinetic energy of the electrons, and V_C contains the electron–electron, electron–nucleus and nucleus–nucleus energies, periodic images included. Rydberg units are used, with ħ²/2m = 1, e² = 2 and lengths in bohr.

The first thing to establish is that the periodic Coulomb energy has degree −1 in length, because a sum of 1/r over an infinite lattice does not converge absolutely. Let G run over the reciprocal lattice and define

ψ(r) = (4π/V) Σ_{G≠0} exp(iG·r)/G²

ξ = lim_{r→0} [ψ(r) − 1/r].

ψ is the potential of a unit charge and its images in a compensating uniform background, with zero mean over the cell. The constant ξ is the potential of the images and background at the charge itself. For charges q_i in units of e,

V_C = e² [½ ξ Σ_i q_i² + Σ_{i<j} q_i q_j ψ(r_i − r_j)].

The backgrounds cancel because Σ q_i = 0. No macroscopic electric field is included. Now multiply every length by λ. The volume becomes λ³V, each G becomes G/λ, and the phases G·r are unchanged. The prefactor contributes λ⁻³ and 1/G² contributes λ², so ψ becomes ψ/λ. Both terms in ξ change in the same way. Therefore

V_C(all lengths × λ) = V_C/λ.

Let Ψ be the normalized ground state in the original cell. In the enlarged cell, with its nuclei at the same fractional positions, use the trial state

Ψ_λ(r₁,…,r_N) = λ^(−3N/2) Ψ(r₁/λ,…,r_N/λ).

The substitution r_i = λu_i produces a factor λ^(3N) from the volume elements, which cancels the squared prefactor, so Ψ_λ is normalized. It is antisymmetric, with spin labels carried along unchanged. If Ψ acquires a phase θ when an electron crosses the old cell, Ψ_λ acquires the same θ across the new one. Bloch phases are thus held fixed, and wavevectors shrink as 1/λ.

Each gradient acting on Ψ_λ brings down 1/λ, and the kinetic energy contains two gradients. With the Coulomb scaling just found, the trial energy is

F(λ) = T/λ² + V_C/λ,

where T and V_C are numbers evaluated in the original state. Let E(λ) be the true ground-state energy of the scaled crystal. The variational principle says

F(λ) − E(λ) ≥ 0,

with equality at λ = 1. This difference has a minimum there, so if E is differentiable its slope must vanish:

E′(1) = F′(1) = −2T − V_C.

The change of the true wavefunction with volume is not needed. At a level crossing E may have a kink, and the same inequality then places F′(1) between the right-hand and left-hand slopes of E.

For the volume V(λ) = λ³V, dV/dλ at λ = 1 is 3V. With P = −dE/dV, positive in compression,

E′(1) = 3V dE/dV = −3PV,

and the theorem follows.

The derivative was taken at fixed fractional nuclear positions s. If the nuclei are relaxed at each volume, the chain rule adds (∂E/∂s)(ds/dV). The first factor vanishes at the relaxed positions, so the pressure is unchanged.

Since E = T + V_C, the theorem can be solved for the two energies:

T = −E + 3PV

V_C = 2E − 3PV.

The curve E(V) thus determines both parts. At zero pressure T = −E and V_C = 2E. Differentiate T there, using dE/dV = −P = 0 and the bulk modulus B = −V dP/dV:

dT/dV = 3V dP/dV = −3B

dV_C/dV = +3B.

A small compression from equilibrium raises the kinetic energy and lowers the Coulomb energy by equal amounts at first order. Stability comes from what is left at second order. In the opposite regime, where compression has made |V_C| small compared with T, the theorem becomes P = 2T/(3V), the pressure of a free nonrelativistic gas.

A film on a substrate is not under hydrostatic pressure. For a small homogeneous strain ε, the stress σ is defined by dE = V Σ_ij σ_ij dε_ij, positive in tension. Uniform scaling has dε_ij = δ_ij dλ, so E′(1) = V tr σ and

V tr σ = −(2T + V_C).

The symbol P in the theorem then means the mean pressure −tr(σ)/3. If the two in-plane stresses are equal and the normal is free, σ_zz = 0 and tr σ = 2σ_film, so

σ_film = −(2T + V_C)/(2V).

This applies to the interior of a uniformly strained film; surface stress is not included. The two total energies give the trace, and separate stress components require more information.

The proof used two properties of Ψ: it minimizes the energy within some set of trial states, and its scaled copy belongs to the corresponding set for the scaled cell. An approximate method with both properties obeys the theorem with its own energies. Hartree–Fock with unrestricted orbital shapes does so, because a scaled determinant is again a determinant. A finite plane-wave basis does so if the integer labels of the waves are kept, because each wave stretches with the cell. A basis of Gaussians with fixed widths does not have the second property. Nor does a plane-wave basis with a fixed kinetic-energy cutoff, since the set of labels changes with volume.

In Kohn–Sham theory the orbital kinetic energy T_s is smaller than T by the correlation part T_c. With the exact functional, 3PV = E + T = E + T_s + T_c. Treating T_s as the whole kinetic energy and E − T_s as the Coulomb energy therefore misses T_c.

A model crystal shows these statements in numbers. Its cubic cell of side a has unit point nuclei at the corner and the centre, and two interacting electrons in a singlet. Each electron acquires a phase of π/2 on crossing the cell along any axis. Its plane waves have wavevectors (2π/a)(n + κ), with n a vector of integers and κ = (¼,¼,¼). Keeping |n + κ|² ≤ 5 gives 45 waves, hence 45² = 2025 pair products, in which the lowest state is found by iterative diagonalization. One cell with one phase is a small model, and its numbers are not those of solid hydrogen.

Its dense limit can be worked by hand. Put both electrons in the wave n = 0. Each has kinetic energy 3(π/2a)², so

T₀ = 3π²/(2a²) = 14.804/a².

The electron density is uniform, and since ψ has zero mean, the electron–electron and electron–nucleus pair terms vanish. The image terms of four unit charges and the nuclear pair term remain. Summing the image potentials numerically gives ξ = −2.8373/a and ψ(centre) = −0.8019/a. With e² = 2,

V₀ = 4ξ + 2ψ(centre) = −12.953/a.

At a = 2.0 bohr these give T₀ = 3.701 Ry, V₀ = −6.477 Ry and 2T₀ + V₀ = 0.926 Ry. Diagonalization gives T = 3.934 Ry and V_C = −6.919 Ry, so

2T + V_C = 7.868 − 6.919 = 0.949 Ry.

Each energy has moved by several percent of its value, yet the combination has moved by 0.023 Ry. The reason is in perturbation theory. The second-order energy E₂ is a sum of squared Coulomb matrix elements, each proportional to e²/a, divided by kinetic energy differences proportional to (ħ²/2m)/a². The powers of a cancel, so with fixed labels E₂ does not depend on volume and exerts no pressure. Its kinetic part is −E₂ and its Coulomb part is 2E₂, which cancel in 2T + V_C. The 0.023 Ry comes from higher orders.

The pressure can also be found without these expectation values, by diagonalizing at slightly different a and taking a four-point numerical derivative of the energy. At a = 2.0 bohr, −dE/d ln a = 0.948686 Ry, equal to 2T + V_C in every printed digit. The pressure is 0.9487/(3 × 8) = 0.0395 Ry/bohr³. At a = 3.0 bohr, T = 1.909 Ry and V_C = −4.804 Ry. Both routes then give −0.986313 Ry, so P = −0.9863/(3 × 27) = −0.0122 Ry/bohr³, and the stretched crystal pulls inward.

Between these cells, 2T + V_C passes through zero at a₀ = 2.2972 bohr. Minimizing the energy alone gives the same length. This length belongs to the 45-wave basis; with 90 and 184 waves it grows to 2.303 and 2.306 bohr. There T = 3.0467 Ry, E = −3.0467 Ry and V_C = −6.0934 Ry, in the ratios required at zero pressure. The dense-limit formula has its minimum at 2 × 14.804/12.953 = 2.286 bohr.

Agreement between the two routes does not mean that the basis is complete. At a = 3.0 bohr, bases of 20, 45 and 90 waves give 2T + V_C = −1.006, −0.986 and −0.965 Ry. In each basis the energy derivative agrees with its own virial sum to the five decimals printed, while the pressure still moves by about 2% at each enlargement.

The effect of a fixed cutoff appears when the cell is changed by ±8% about a₀. The difference quotient for −a dE/da is 0.0362 Ry with the 45 labels held fixed. With the cutoff held at (2π/a₀)² × 5, which keeps 38 waves in the smaller cell and 60 in the larger, it is 0.1125 Ry. The first number is not zero because the step is finite. For an energy T/λ² + V_C/λ with 2T = −V_C, a symmetric step s gives

|V_C| [1/(1 − s²)² − 1/(1 − s²)] = |V_C| s²/(1 − s²)².

With s = 0.08 and |V_C| = 6.09 Ry this is 0.040 Ry, close to the computed value. The further 0.076 Ry arises because the cutoff admits more waves in the larger cell, lowering its energy, and fewer in the smaller cell, raising it. Its size depends on where the cutoff falls between shells of waves: a factor 4.7 in place of 5 keeps the same 45 waves at a₀ but gives 0.132 Ry. Neither slope is the complete-basis result.

A nucleus with a fixed internal length breaks the theorem in another way. Replace the attraction −2/r by −2 erf(r/w)/r, where w is fixed. The Coulomb scaling holds if w is stretched with everything else, so the earlier argument now gives

dE/dλ + w ∂E/∂w = −2T − V_C,

where V_C includes the softened attraction. Since dE/dλ = −3PV,

3PV = 2T + V_C + w ∂E/∂w.

For w = 0.3 bohr and a = 3.0 bohr, the terms on the right are −0.929 + 0.274 = −0.655 Ry, and the energy derivative with respect to cell size gives −0.655 Ry. Omitting the last term would overstate the tension by 42% in this 45-wave basis, by 46% with 90 waves and by 48% with 184. A pseudopotential also has fixed lengths and needs corresponding terms.

For a film, the model cell is stretched in the plane by 2%, to 2.3432 bohr, and its height c is chosen to minimize the energy. The result is c = 2.3247 bohr, with V = 12.7635 bohr³ and 2T + V_C = −0.092495 Ry. Thus

σ_film = 0.092495/(2 × 12.7635) = 0.003623 Ry/bohr³ = 53 GPa.

Differentiating the energy with respect to in-plane strain gives the same stress, 0.003623 Ry/bohr³. With 90 waves, and a₀ found again in that basis, the stress is 52 GPa.

The height is 1.2% larger than a₀, so this film expands along its normal when stretched in its plane. The dense limit suggests why. There the kinetic energy is a sum of terms in 1/L_x², 1/L_y² and 1/L_z², so in-plane stretching leaves the kinetic push along z unchanged. It does weaken the Coulomb pull. Suppose that the Coulomb energy U depends on volume alone, as V^(−1/3). Its mixed second derivative in two logarithmic lengths is U/9. The second derivative of the total energy along z is 4T/3 + U/9, which equals −5U/9 when T = −U/2. Zero normal stress then requires

(−5U/9) ε_z + 2(U/9) ε_plane = 0, so ε_z = (2/5) ε_plane.

This gives +0.8% for 2% misfit, the right sign and a rough size. The estimate ignores the dependence of U on shape. Keeping that dependence in the dense limit gives ε_z = 0.62 ε_plane, or +1.2%, in line with the full calculation. The expansion belongs to this one-phase model and is no prediction for real films.

Lithium fluoride shows how demanding the theorem is as a route to stress in a real material. Take a rough lattice parameter of 0.40 nm. The cubic cell holds four formula units, so V = 0.0160 nm³ for each. Choose a biaxial tension of 0.5 GPa, which for a biaxial modulus of very roughly 100 GPa means an elastic strain near half a percent. Bulk LiF yields plastically at much lower stress, so this choice supposes a thin film that has not relaxed by dislocations. The theorem requires

2T + V_C = −2σV = −2 × 0.5 GPa × 0.0160 nm³ = −0.10 eV.

The kinetic energies of free Li⁺ and F⁻ ions, computed in Hartree–Fock with the def2-QZVP basis, add up to 2904 eV; a more flexible basis lowers this by less than 1 eV. The signal is thus 0.10/(2 × 2904) = 1.7 × 10⁻⁵ of 2T.

Free ions feel no pressure, so a complete Hartree–Fock calculation would give 2T + V_C = 0 for each. Fixed Gaussian bases leave a residual. With 6-31G it is −0.29 eV for Li⁺ and 7.56 eV for F⁻. Divided by 3V, their sum of 7.27 eV would be read as a pressure of 24 GPa in the LiF cell. With def2-TZVP the false pressure is 10.7 GPa and with def2-QZVP it is 2.4 GPa. Even this last residual, 0.72 eV, is about seven times the 0.10 eV that the chosen film stress produces. These free-ion values show how large the absolute error can be. They are not corrections for the crystal, where neighbouring basis functions change the residual, and part of it may cancel between a film and its unstrained reference.

The energy of a free ion in a fixed basis does not depend on any cell volume, so a pressure taken from its energy differences would be zero. In a crystal, energy differences keep a smaller basis error, because the neighbours' functions also improve the description of the ion by an amount that varies with distance. For F⁻ with the functions of six Li neighbours at 0.20 nm, but without their nuclei and electrons, this false pressure is about 0.8 GPa in size with 6-31G and 0.1 GPa with def2-TZVP.

The F⁻ residual can be removed by giving the basis the missing freedom. Multiply all its inverse lengths by a common factor s and minimize the Hartree–Fock energy over s. In 6-31G the best value is 0.99807. The residual falls from 7.56 eV to zero in the four decimals printed, while the energy falls by 0.0073 eV. With the state merely rescaled, the energy is s²T + sV_C. Its slope at s = 1 is the residual r, its curvature is 2T, and the gain is r²/(4T). With 2904 eV as a slight overestimate of T for F⁻, this is 0.005 eV. The computed gain is larger because the orbital coefficients readjust at each s. A large virial error can thus accompany a small gain in energy, since the first is linear in the scale error and the second is quadratic.

Real LiF also has moving nuclei and relativistic electrons. Scaling the nuclear coordinates as well adds twice the nuclear kinetic energy to the ground-state formula. The pressure of the vibrations can be estimated as P_vib = γE_vib/V, with a rough Grüneisen parameter γ = 1.6 and a Debye spectrum with a rough temperature of 700 K. Zero-point motion gives 2.2 GPa, and at 300 K the total is 3.1 GPa. Both exceed the chosen film stress. Their effect on a misfit stress is smaller if the film and its unstrained reference have nearly the same vibrational pressure.

At leading relativistic order, with spin–orbit coupling and magnetic interactions between electrons left out, a mass–velocity energy M scales as λ⁻⁴ and a contact energy D as λ⁻³, so

3PV = 2T + V_C + 4M + 3D.

A scalar-relativistic (spin-free exact two-component) calculation shifts the energy of free F⁻ by −2.26 eV in def2-QZVP; a more flexible basis makes the shift about 0.1 eV larger in size. If the shift is identified with M + D, then, because M is negative, 4M + 3D lies below 3 × (−2.26) = −6.8 eV. If T and V_C are evaluated in the relativistic state, dropping these terms creates a false pressure above 20 GPa by this bound, although the free ion feels none. Evaluated directly for F⁻, M ≈ −11.4 eV and D ≈ +9.0 eV, so 4M + 3D ≈ −18.5 eV and the false pressure is about 60 GPa. In a fully nonrelativistic calculation the terms are absent and this error does not arise. To read an absolute static stress at the 0.5 GPa level from 2T + V_C, one therefore needs a well-converged state, a basis that can scale and a consistent treatment of the relativistic terms. In Kohn–Sham theory T_c must be included too; for free F⁻ with the PBE functional it amounts to several eV. Where these conditions are not met, energy differences or a stress formula that includes the basis response are the safer route, and they too must be tested for convergence with the basis.
